# Exchange coupling and the Kondo temperature across a quantum-dot valley: a numerical check

```python
# Result under test: a singly occupied Anderson dot has exchange
#   J = 2 V^2 [1/|eps| + 1/(eps+U)]  in  H = J S.s,
# and Kondo temperature T_K ~ D0 exp[pi eps (eps+U)/(Gamma U)],
# with the most negative exponent at eps = -U/2.
# eps: dot level from Fermi energy; U: charging energy; V: tunnelling;
# rho: lead density of states per spin; Gamma = 2 pi rho V^2: FULL width;
# D0: initial cutoff; S, s: dot and lead spins (hbar = 1).
# The numerical renormalization group (NRG) below treats the full Anderson
# model and uses neither the exchange formula nor the scaling equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity2 = np.diag([1.0, -1.0])
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


def annihilators(count):
    result = []
    for mode in range(count):
        matrix = np.eye(1)
        for j in range(count):
            factor = parity2 if j < mode else lower if j == mode else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


def bilinear(left, right, matrix):
    return sum(matrix[a, b] * left[a].T @ right[b]
               for a in range(2) for b in range(2))


# --- Schrieffer-Wolff operator from its definition, two lead orbitals ---
ops = annihilators(6)
dot, leads = ops[:2], [ops[2:4], ops[4:6]]
eps_t, u_t = -0.7, 2.0
lead_energy, tunnel = [0.13, -0.21], [0.3, 0.2]
n_up, n_down = [c.T @ c for c in dot]
h_zero = eps_t * (n_up + n_down) + u_t * n_up @ n_down
h_mix = np.zeros_like(h_zero)
for lead, energy, v in zip(leads, lead_energy, tunnel):
    for spin in range(2):
        h_zero = h_zero + energy * lead[spin].T @ lead[spin]
        hop_term = v * lead[spin].T @ dot[spin]
        h_mix += hop_term + hop_term.T
levels = np.diag(h_zero)
generator = np.zeros_like(h_mix)
rows, cols = np.nonzero(h_mix)
generator[rows, cols] = h_mix[rows, cols] / (levels[rows] - levels[cols])
assert np.allclose(generator @ h_zero - h_zero @ generator, -h_mix)
second_order = 0.5 * (generator @ h_mix - h_mix @ generator)
formula = np.zeros(h_mix.shape, complex)
for k in range(2):
    for q in range(2):
        vv = tunnel[k] * tunnel[q]
        empty = vv * sum(1 / (lead_energy[i] - eps_t) for i in (k, q))
        double = vv * sum(1 / (eps_t + u_t - lead_energy[i]) for i in (k, q))
        for sigma in pauli:
            formula += (empty + double) * (bilinear(dot, dot, sigma / 2)
                                           @ bilinear(leads[k], leads[q], sigma / 2))
        formula += (empty - double) / 4 * bilinear(leads[k], leads[q], np.eye(2))
        if k == q:
            formula -= empty / 2 * np.eye(len(levels))
single = np.where(np.isclose(np.diag(n_up + n_down), 1))[0]
sw_error = np.max(np.abs((second_order - formula)[np.ix_(single, single)]))
assert sw_error < 1e-12

# --- exchange as an exact singlet-triplet splitting, one lead orbital ---
ops = annihilators(4)
v_small, eps_s, u_s = 0.01, -0.8, 2.0
numbers = [c.T @ c for c in ops]
h_pair = eps_s * (numbers[0] + numbers[1]) + u_s * numbers[0] @ numbers[1]
for spin in range(2):
    hop_term = v_small * ops[2 + spin].T @ ops[spin]
    h_pair = h_pair + hop_term + hop_term.T
sector = np.where(np.isclose(np.diag(sum(numbers)), 2))[0]
energies = np.linalg.eigvalsh(h_pair[np.ix_(sector, sector)])
exchange_formula = 2 * v_small**2 * (1 / -eps_s + 1 / (eps_s + u_s))
exchange_ratio = (energies[1] - energies[0]) / exchange_formula
assert abs(exchange_ratio - 1) < 0.005  # remaining terms are of order V^2
assert np.ptp(energies[1:4]) < 1e-12

# --- one scaling step: low orbital plus shell orbitals at +D and -D, D=1 ---
ops = annihilators(6)
numbers = [c.T @ c for c in ops]
field = [ops[s] + ops[2 + s] + ops[4 + s] for s in range(2)]
j_small = 1e-3
h_shell = np.kron(np.eye(2), numbers[2] + numbers[3] - numbers[4] - numbers[5])
h_shell = h_shell.astype(complex)
for sigma in pauli:
    h_shell += j_small * np.kron(sigma / 2, bilinear(field, field, sigma / 2))
sector = np.where(np.isclose(np.diag(np.kron(np.eye(2), sum(numbers))), 3))[0]
energies = np.linalg.eigvalsh(h_shell[np.ix_(sector, sector)])
shell_coefficient = (energies[1] - energies[0] - j_small) / j_small**2
assert abs(shell_coefficient - 1) < 0.02  # next term is of order J


# --- scaling rate for N equally coupled dot states and lead flavours ---
def flavour_rate(count):
    unit = np.eye(count)
    e = [[np.outer(unit[i], unit[j]) for j in range(count)] for i in range(count)]
    swap = sum(np.kron(e[m][n], e[n][m])
               for m in range(count) for n in range(count))
    hole = np.zeros_like(swap)
    for m in range(count):
        for mp in range(count):
            for n in range(count):
                for np_ in range(count):
                    hole += np.kron(e[n][np_] @ e[m][mp], e[mp][m] @ e[np_][n])
    rate = np.trace(swap @ hole) / count**2 / 2
    assert np.allclose(hole, 2 * rate * swap)
    return rate


rate_one, rate_two = flavour_rate(2), flavour_rate(4)
assert abs(rate_one - shell_coefficient) < 0.02
assert abs(rate_two / rate_one - 2) < 1e-12


# --- NRG: energies and temperatures in units of the band half-width ---
def nrg_kondo_temperature(eps, u, gamma, lam=3.0, keep=220, max_sites=38):
    site = [np.kron(lower, np.eye(2)), np.kron(parity2, lower)]
    site_charge, site_spin = np.array([0, 1, 1, 2]), np.array([0, -1, 1, 0])
    energy = np.array([0.0, eps, eps, 2 * eps + u])
    charge, spin = site_charge.copy(), site_spin.copy()
    old = [x.copy() for x in site]
    # Standard correction for the logarithmic discretization of a flat band.
    correction = 0.5 * (lam + 1) / (lam - 1) * np.log(lam)
    hop = np.sqrt(correction * gamma / np.pi)
    chain_hops, moments, log_temps = [], [], []
    for n in range(max_sites):
        size = len(energy)
        sign = np.where(charge % 2 == 0, 1.0, -1.0)
        h = np.zeros((4, size, 4, size))
        diagonal = np.arange(size)
        for s in range(4):
            h[s, diagonal, s, diagonal] = energy
        for flavour in range(2):
            block = hop * sign[:, None] * old[flavour]
            for s, t in zip(*np.nonzero(site[flavour])):
                h[t, :, s, :] += site[flavour][s, t] * block
                h[s, :, t, :] += site[flavour][s, t] * block.T
        h = h.reshape(4 * size, 4 * size)
        charge = (site_charge[:, None] + charge[None, :]).ravel()
        spin = (site_spin[:, None] + spin[None, :]).ravel()
        labels = 1000 * charge + spin
        energy, vectors = np.zeros(4 * size), np.zeros_like(h)
        for label in np.unique(labels):
            index = np.where(labels == label)[0]
            grid = np.ix_(index, index)
            energy[index], vectors[grid] = np.linalg.eigh(h[grid])
        energy -= energy.min()
        scale = 0.5 * (1 + 1 / lam) * lam ** (-(n - 1) / 2)
        temperature = scale
        weights = np.exp(-energy / temperature)
        total = np.sum(weights * spin**2) / 4 / np.sum(weights)
        free = np.diag(chain_hops, 1) if chain_hops else np.zeros((1, 1))
        decay = np.exp(-np.abs(np.linalg.eigvalsh(free + free.T)) / temperature)
        moments.append(total - 0.5 * np.sum(decay / (1 + decay) ** 2))
        log_temps.append(np.log(temperature))
        if n > 8 and max(moments[-3:]) < 0.04:
            break
        order = np.argsort(energy)
        number = min(keep, len(order))
        while (number < len(order) and
               energy[order[number]] - energy[order[number - 1]] < 1e-6 * scale):
            number += 1
        kept = order[:number]
        u_kept = vectors[:, kept].reshape(4, size, number)
        old = [sum(site[f][s, t] * u_kept[s].T @ (sign[:, None] * u_kept[t])
                   for s, t in zip(*np.nonzero(site[f]))) for f in range(2)]
        energy, charge, spin = energy[kept], charge[kept], spin[kept]
        hop = (0.5 * (1 + 1 / lam) * lam ** (-n / 2) * (1 - lam ** (-n - 1))
               / np.sqrt((1 - lam ** (-2 * n - 1)) * (1 - lam ** (-2 * n - 3))))
        chain_hops.append(hop)
    m, logs = np.array(moments), np.array(log_temps)[1:-1]
    smooth = (m[:-2] + 2 * m[1:-1] + m[2:]) / 4
    last = np.where(smooth > 0.07)[0][-1]
    assert last + 1 < len(smooth)
    fraction = (smooth[last] - 0.07) / (smooth[last] - smooth[last + 1])
    return np.exp(logs[last] + fraction * (logs[last + 1] - logs[last]))


u_band, gamma_deep = 0.1, 0.01
positions = np.array([-0.75, -0.5, -0.35, -0.25])
deep = np.array([nrg_kondo_temperature(x * u_band, u_band, gamma_deep)
                 for x in positions])
scaled = positions * (positions + 1) * u_band / gamma_deep
slope = np.polyfit(scaled[1:], np.log(deep[1:]), 1)[0]
mirror_error = abs(np.log(deep[0] / deep[-1]))
# Allow for finite bandwidth, logarithmic discretization and interpolation.
assert abs(slope / np.pi - 1) < 0.08
assert mirror_error < 0.02
assert np.argmin(deep) == 1

# --- worked GaAs example, rough typical parameters; energies in meV ---
U, Gamma, diameter_nm, sheet_density = 2.0, 0.4, 100.0, 2e15
mass_ratio, operating_mK = 0.067, 50.0
kB = const.k / const.e * 1e3
mass = mass_ratio * const.m_e
to_meV = 1e3 / const.e
D0 = U / 2
fermi = np.pi * const.hbar**2 * sheet_density / mass * to_meV
area = np.pi * (diameter_nm * 1e-9 / 2) ** 2
spacing = 2 * np.pi * const.hbar**2 / (mass * area) * to_meV


def coupling(eps):
    rho_v2 = Gamma / (2 * np.pi)
    return 2 * rho_v2 * (1 / -eps + 1 / (eps + U))


def exponent(eps, u=U, gamma=Gamma):
    return np.pi * eps * (eps + u) / (gamma * u)


def flow_temperature(j_start, upper_rate=1.0, split=0.0):
    def blow_up(_, j):
        return j[0] - 1e4
    blow_up.terminal = True
    start = 0.0
    if split > 0:
        start = np.log(D0 / split)
        stage = solve_ivp(lambda _, j: upper_rate * j**2, (0, start), [j_start],
                          rtol=1e-9, atol=1e-11)
        j_start = stage.y[0, -1]
    run = solve_ivp(lambda _, j: j**2, (start, 100), [j_start],
                    events=blow_up, rtol=1e-9, atol=1e-11)
    return D0 * np.exp(-run.t_events[0][0]) / kB * 1e3


gate = np.array([-0.7, -0.6, -0.5, -0.4, -0.3])
one_loop = np.array([flow_temperature(coupling(x * U)) for x in gate])
closed = D0 * np.exp(exponent(gate * U)) / kB * 1e3
assert np.allclose(one_loop, closed, rtol=3e-4)  # flow stops at j = 1e4
assert np.argmin(one_loop) == 2


# Cutoff choices: curvature of ln(T_K) at mid-valley, in units of 1/U^2.
def moving_curvature(ratio):
    def log_t(x):
        return 0.5 * np.log(-x * (x + 1)) + exponent(x, 1.0, 1 / ratio)
    step = 1e-3
    return (log_t(-0.5 + step) + log_t(-0.5 - step) - 2 * log_t(-0.5)) / step**2


critical_ratio = 2 / np.pi
assert moving_curvature(1.02 * critical_ratio) > 0
assert moving_curvature(0.98 * critical_ratio) < 0
sharp_mid = 0.5 * U * np.exp(exponent(-0.5 * U))
sharp_side = 0.49 * U * np.exp(exponent(-0.49 * U))
assert sharp_mid > sharp_side

# Two of the gate positions in the full Anderson model, band half-width 10 U.
gamma_band = Gamma / U * u_band
nrg_mid_raw = nrg_kondo_temperature(-0.5 * u_band, u_band, gamma_band)
nrg_side_raw = nrg_kondo_temperature(-0.3 * u_band, u_band, gamma_band)
nrg_mid, nrg_side = [x * U / u_band / kB * 1e3 for x in (nrg_mid_raw, nrg_side_raw)]
nrg_narrow = nrg_kondo_temperature(-0.5 * U / fermi, U / fermi,
                                  Gamma / fermi) * fermi / kB * 1e3
assert nrg_side > nrg_mid
width_log = np.log(nrg_mid_raw / deep[1])
width_exponent = (exponent(-u_band / 2, u_band, gamma_band)
                  - exponent(-u_band / 2, u_band, gamma_deep))
# The prefactor also changes with Gamma, by a factor of order one.
assert abs(width_log - width_exponent) < 0.6

# Lowest-order (V^2) mixing weight outside single occupation, at mid-valley.
mixing = 2 * Gamma / (2 * np.pi) * quad(lambda x: 1 / (x + U / 2)**2, 0, np.inf)[0]
mixing_finite = 2 * Gamma / (2 * np.pi) * quad(
    lambda x: 1 / (x + U / 2)**2, 0, fermi)[0]
assert abs(mixing - 2 * Gamma / (np.pi * U)) < 1e-8
assert spacing < D0
two_orbital = flow_temperature(coupling(-U / 2), rate_two, spacing)
orbital_factor = two_orbital / one_loop[2]
assert abs(orbital_factor / (D0 / spacing) - 1) < 1e-3
activation = D0 / (kB * operating_mK * 1e-3)

print(f"Schrieffer-Wolff matrix, largest error: {sw_error:.1e} (model energy)")
print(f"Exact singlet-triplet splitting / exchange formula: {exchange_ratio:.5f}")
print(f"Shell coefficient from diagonalization: {shell_coefficient:.4f} (expected 1)")
print(f"Scaling rates for 2 and 4 states: {rate_one:.1f}, {rate_two:.1f}")
print(f"NRG test: U/half-band = {u_band:.2f}, U/Gamma = {u_band/gamma_deep:.1f}")
for x, temp in zip(positions, deep):
    print(f"  eps/U = {x:.2f}: k_B T_K/U = {temp/u_band:.3e}")
print(f"NRG slope / pi: {slope/np.pi:.4f}")
print(f"NRG mirror difference in ln(T_K): {mirror_error:.1e}")
print(f"Gamma doubled, NRG change in ln(T_K): {width_log:.3f}")
print(f"Gamma doubled, change of exponent alone: {width_exponent:.3f}")
print(f"GaAs example: U = {U:.2f} meV, Gamma = {Gamma:.2f} meV")
print(f"Common cutoff D0 = {D0:.2f} meV")
print(f"Dot diameter = {diameter_nm:.0f} nm, mass = {mass_ratio:.3f} m_e")
print(f"Sheet density = {sheet_density:.1e} m^-2, Fermi energy = {fermi:.2f} meV")
for x, temp in zip(gate, one_loop):
    print(f"  eps = {x*U:.2f} meV: rho J = {coupling(x*U):.4f}, "
          f"exponent = {exponent(x*U):.3f}, one-loop T_K = {temp:.1f} mK")
print(f"Mid-valley one-loop k_B T_K = {one_loop[2]*kB:.2f} microeV")
print(f"NRG T_K at eps = {-0.5*U:.2f} meV: {nrg_mid:.1f} mK")
print(f"NRG T_K at eps = {-0.3*U:.2f} meV: {nrg_side:.1f} mK")
print(f"Side/mid T_K ratio: NRG {nrg_side/nrg_mid:.3f}, "
      f"one-loop {one_loop[4]/one_loop[2]:.3f}")
print(f"One-loop / NRG T_K at mid-valley: {one_loop[2]/nrg_mid:.2f}")
print(f"NRG T_K with half-band = Fermi energy: {nrg_narrow:.1f} mK")
print(f"Lowest-order charge mixing weight, wide band: {mixing:.4f}")
print(f"Lowest-order charge mixing weight, finite band: {mixing_finite:.4f}")
print(f"Mean orbital level spacing, not the first gap: {spacing:.3f} meV = {spacing/Gamma:.2f} Gamma")
print(f"T_K factor if a second orbital switches off sharply at D = mean spacing (too low here): {orbital_factor:.3f}")
print(f"Operating temperature: {operating_mK:.1f} mK = "
      f"{operating_mK/nrg_mid:.2f} NRG T_K")
print(f"Charge activation energy / thermal energy: {activation:.1f}")
print(f"Moving-cutoff local minimum at mid-valley requires U/Gamma > {critical_ratio:.4f}")
print(f"Sharp-cutoff T_K, mid / 0.01 U off mid: {sharp_mid/sharp_side:.4f}")
print("every check passed")
```

It prints:

```
Schrieffer-Wolff matrix, largest error: 5.6e-17 (model energy)
Exact singlet-triplet splitting / exchange formula: 0.99955
Shell coefficient from diagonalization: 1.0000 (expected 1)
Scaling rates for 2 and 4 states: 1.0, 2.0
NRG test: U/half-band = 0.10, U/Gamma = 10.0
  eps/U = -0.75: k_B T_K/U = 1.908e-04
  eps/U = -0.50: k_B T_K/U = 2.692e-05
  eps/U = -0.35: k_B T_K/U = 5.436e-05
  eps/U = -0.25: k_B T_K/U = 1.908e-04
NRG slope / pi: 0.9977
NRG mirror difference in ln(T_K): 9.6e-14
Gamma doubled, NRG change in ln(T_K): 4.350
Gamma doubled, change of exponent alone: 3.927
GaAs example: U = 2.00 meV, Gamma = 0.40 meV
Common cutoff D0 = 1.00 meV
Dot diameter = 100 nm, mass = 0.067 m_e
Sheet density = 2.0e+15 m^-2, Fermi energy = 7.15 meV
  eps = -1.40 meV: rho J = 0.3032, exponent = -3.299, one-loop T_K = 428.6 mK
  eps = -1.20 meV: rho J = 0.2653, exponent = -3.770, one-loop T_K = 267.6 mK
  eps = -1.00 meV: rho J = 0.2546, exponent = -3.927, one-loop T_K = 228.7 mK
  eps = -0.80 meV: rho J = 0.2653, exponent = -3.770, one-loop T_K = 267.6 mK
  eps = -0.60 meV: rho J = 0.3032, exponent = -3.299, one-loop T_K = 428.6 mK
Mid-valley one-loop k_B T_K = 19.70 microeV
NRG T_K at eps = -1.00 meV: 48.4 mK
NRG T_K at eps = -0.60 meV: 89.7 mK
Side/mid T_K ratio: NRG 1.854, one-loop 1.874
One-loop / NRG T_K at mid-valley: 4.73
NRG T_K with half-band = Fermi energy: 47.2 mK
Lowest-order charge mixing weight, wide band: 0.1273
Lowest-order charge mixing weight, finite band: 0.1117
Mean orbital level spacing, not the first gap: 0.910 meV = 2.27 Gamma
T_K factor if a second orbital switches off sharply at D = mean spacing (too low here): 1.099
Operating temperature: 50.0 mK = 1.03 NRG T_K
Charge activation energy / thermal energy: 232.1
Moving-cutoff local minimum at mid-valley requires U/Gamma > 0.6366
Sharp-cutoff T_K, mid / 0.01 U off mid: 1.0188
every check passed
```
